# Doubles-Only Perturbation Series as Jacobi-Type Iteration, and Its Acceleration: a program that tests the result

```python
"""
Result under test: the linked doubles-only perturbation series is a diagonal
splitting (Jacobi-type) iteration for A c = -b, with energy E = b.c.
  b = <D|H|0>,  A = <D|H - E_HF|D> = Delta + W,  D = double excitations,
  Delta = orbital-energy differences (Moller-Plesset choice of diagonal);
  the diagonal of A itself is the Epstein-Nesbet choice (strict Jacobi).
Scaled form: (1 + M) y = g, y = sqrt(diag) c, g = -b/sqrt(diag).
The iteration converges for every start iff all |mu| < 1, mu = eigenvalues of M.
Chebyshev acceleration and conjugate gradients need only mu_min > -1.
Atomic units inside; printed energies in eV and lengths in angstrom.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.sparse.linalg import LinearOperator, eigsh
from pyscf import ao2mo, gto, mp, scf

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10


def run_rhf(atom, basis, charge=0):
    mol = gto.M(atom=atom, basis=basis, charge=charge, unit="Angstrom",
                verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 200
    mf.kernel()
    assert mf.converged
    return mf


def spin_orbital_repulsion(mf, frozen=0):
    """(pq|rs) over spin orbitals numbered 2*spatial + spin."""
    mo = mf.mo_coeff[:, frozen:]
    n = mo.shape[1]
    eri = ao2mo.restore(1, ao2mo.kernel(mf.mol, mo), n)
    space, spin = np.repeat(np.arange(n), 2), np.tile([0, 1], n)
    same = (spin[:, None] == spin[None, :]).astype(float)
    chem = eri[np.ix_(space, space, space, space)]
    return chem * same[:, :, None, None] * same[None, None, :, :]


class Doubles:
    """Matrix-free A; amplitudes are arrays [pair i<j, pair a<b]."""

    def __init__(self, mf, frozen=0):
        phys = spin_orbital_repulsion(mf, frozen).transpose(0, 2, 1, 3)
        v = phys - phys.transpose(0, 1, 3, 2)
        o = 2 * (mf.mol.nelectron // 2 - frozen)
        nv = v.shape[0] - o
        eps = np.repeat(mf.mo_energy[frozen:], 2)
        i, j = np.triu_indices(o, 1)
        a, b = np.triu_indices(nv, 1)
        ii, jj = i[:, None], j[:, None]
        self.o, self.nv, self.pairs = o, nv, (i, j, a, b)
        self.hole_energy = -(eps[i] + eps[j])
        self.delta = eps[o + a] + eps[o + b] + self.hole_energy[:, None]
        self.b = v[ii, jj, o + a, o + b]
        self.hh = v[ii, jj, i, j]
        self.pp = v[o + a[:, None], o + b[:, None], o + a, o + b]
        self.ph = v[:o, o:, o:, :o].transpose(0, 2, 3, 1).reshape(
            o * nv, o * nv)
        q = np.einsum("iaia->ia", v[:o, o:, :o, o:])
        self.epstein = (self.delta + np.diag(self.hh)[:, None]
                        + np.diag(self.pp)
                        - q[ii, a] - q[ii, b] - q[jj, a] - q[jj, b])

    def apply(self, x):
        i, j, a, b = self.pairs
        o, nv = self.o, self.nv
        t = np.zeros((o, o, nv, nv))
        for p, q, s1 in ((i, j, 1), (j, i, -1)):
            for r, s, s2 in ((a, b, 1), (b, a, -1)):
                t[p[:, None], q[:, None], r, s] = s1 * s2 * x
        z = t.transpose(0, 2, 1, 3).reshape(o * nv, o * nv) @ self.ph
        z = z.reshape(o, nv, o, nv)
        ii, jj = i[:, None], j[:, None]
        return (self.delta * x + self.hh @ x + x @ self.pp
                + z[ii, a, jj, b] - z[jj, a, ii, b]
                - z[ii, b, jj, a] + z[jj, b, ii, a])

    def scaled(self, diagonal):
        assert diagonal.min() > 0
        root = np.sqrt(diagonal)
        return (lambda y: self.apply(y / root) / root), -self.b / root

    def dense(self):
        n = self.b.size
        out = np.empty((n, n))
        for k in range(n):
            unit = np.zeros(n)
            unit[k] = 1.0
            out[:, k] = self.apply(unit.reshape(self.b.shape)).ravel()
        return out


def edge(op, shape, which):
    """Largest ('LA') or smallest ('SA') eigenvalue mu of M = op - 1."""
    n = shape[0] * shape[1]
    lin = LinearOperator((n, n), dtype=float,
                         matvec=lambda y: op(y.reshape(shape)).ravel())
    start = np.random.default_rng(7).standard_normal(n)
    return eigsh(lin, k=1, which=which, v0=start, ncv=40, tol=1e-8,
                 return_eigenvectors=False)[0] - 1.0


def splitting(op, g, steps, scale=1.0):
    y, out = np.zeros_like(g), []
    for _ in range(steps):
        y = y + (g - op(y)) / scale
        out.append(y)
    return out


def chebyshev(op, g, steps, low, high):
    theta, half = (high + low) / 2, (high - low) / 2
    y, r, rho = np.zeros_like(g), g.copy(), half / theta
    d, out = r / theta, []
    for _ in range(steps):
        y = y + d
        out.append(y)
        r = r - op(d)
        new = 1 / (2 * theta / half - rho)
        d = new * rho * d + 2 * new / half * r
        rho = new
    return out


def conjugate_gradients(op, g, steps):
    y, r = np.zeros_like(g), g.copy()
    d, rr, out = r.copy(), np.vdot(g, g), []
    for _ in range(steps):
        ad = op(d)
        alpha = rr / np.vdot(d, ad)
        y, r = y + alpha * d, r - alpha * ad
        out.append(y)
        new = np.vdot(r, r)
        if new < 1e-26:
            break
        d, rr = r + new / rr * d, new
    return out


def series_terms(op, g, count):
    """Energies of order 2, 3, ... from repeated action of -M."""
    term, out = g.copy(), []
    for _ in range(count):
        out.append(-np.vdot(g, term))
        term = term - op(term)
    return np.array(out)


def energies(g, iterates):
    return np.array([-np.vdot(g, y) for y in iterates])


def steps_needed(values, limit):
    bad = np.where(np.abs(values - limit) * EV >= 1e-6)[0]
    if len(bad) == 0:
        return "1"
    return str(bad[-1] + 2) if bad[-1] + 1 < len(values) else "not reached"


# ---- A and b from creation/annihilation operators acting on determinants ----
def ladder(p, det, sign, create):
    if bool(det >> p & 1) == create:
        return None
    parity = bin(det & ((1 << p) - 1)).count("1")
    return det ^ (1 << p), -sign if parity % 2 else sign


def hamiltonian_column(det, h, chem):
    n, column = len(h), {}
    occupied = [p for p in range(n) if det >> p & 1]
    for r in occupied:
        d1, s1 = ladder(r, det, 1, False)
        for p in range(n):
            res = ladder(p, d1, s1, True)
            if res:
                column[res[0]] = column.get(res[0], 0.0) + res[1] * h[p, r]
        for s in occupied:
            if s == r:
                continue
            d2, s2 = ladder(s, d1, s1, False)
            for q in range(n):
                if (q - s) % 2:
                    continue          # spin is conserved by the repulsion
                res = ladder(q, d2, s2, True)
                if not res:
                    continue
                for p in range(r % 2, n, 2):
                    fin = ladder(p, res[0], res[1], True)
                    if fin:
                        column[fin[0]] = (column.get(fin[0], 0.0)
                                          + 0.5 * fin[1] * chem[p, r, q, s])
    return column


lih = run_rhf("Li 0 0 0; H 0 0 1.6", "sto-3g")
small = Doubles(lih)
h_mo = lih.mo_coeff.T @ lih.get_hcore() @ lih.mo_coeff
h_so = np.kron(h_mo, np.eye(2))
chem_so = spin_orbital_repulsion(lih)
reference = (1 << small.o) - 1
dets, phases = [], []
pi, pj, pa, pb = small.pairs
for i, j in zip(pi, pj):
    for a, b in zip(pa, pb):
        state = ladder(i, reference, 1, False)
        state = ladder(j, *state, False)
        state = ladder(small.o + b, *state, True)
        state = ladder(small.o + a, *state, True)
        dets.append(state[0])
        phases.append(state[1])
phases = np.array(phases)
ref_column = hamiltonian_column(reference, h_so, chem_so)
e_ref = ref_column[reference]
assert abs(e_ref + lih.mol.energy_nuc() - lih.e_tot) < 1e-8
b_def = phases * np.array([ref_column.get(d, 0.0) for d in dets])
a_def = np.empty((len(dets), len(dets)))
for k, det in enumerate(dets):
    col = hamiltonian_column(det, h_so, chem_so)
    a_def[:, k] = phases * phases[k] * np.array(
        [col.get(d, 0.0) for d in dets])
a_def -= e_ref * np.eye(len(dets))
# tolerance set by the convergence of the Hartree-Fock orbitals
assert np.abs(a_def - small.dense()).max() < 1e-6
assert np.abs(b_def - small.b.ravel()).max() < 1e-8
assert np.abs(np.diag(a_def) - small.epstein.ravel()).max() < 1e-6

# Taylor coefficients in the coupling strength by contour integration
gap = np.diag(small.delta.ravel())
w_def = a_def - gap
op_s, g_s = small.scaled(small.delta)
terms_s = series_terms(op_s, g_s, 8)
circle = np.exp(2j * np.pi * np.arange(32) / 32)
linear = np.array([-(z**2) * (b_def @ np.linalg.solve(gap + z * w_def, b_def))
                   for z in 0.5 * circle])
for order in range(2, 10):
    coefficient = np.mean(linear / (0.5 * circle)**order).real
    assert abs(coefficient - terms_s[order - 2]) < 1e-7
ci_values = []
for z in 0.2 * circle:
    ci = np.zeros((len(dets) + 1,) * 2, dtype=complex)
    ci[0, 1:] = ci[1:, 0] = z * b_def
    ci[1:, 1:] = gap + z * w_def
    roots = np.linalg.eigvals(ci)
    ci_values.append(roots[np.argmin(abs(roots))])
ci_orders = [np.mean(np.array(ci_values) / (0.2 * circle)**k).real
             for k in (2, 3, 4)]
norm_c1 = np.sum((small.b / small.delta)**2)
assert abs(ci_orders[0] - terms_s[0]) < 1e-7
assert abs(ci_orders[1] - terms_s[1]) < 1e-7
shift4 = -terms_s[0] * norm_c1
assert shift4 > 1e-6
assert abs(ci_orders[2] - terms_s[2] - shift4) < 1e-7
# strict Jacobi, element by element, against the Epstein-Nesbet splitting
c = np.zeros(len(dets))
for _ in range(5):
    c = (-b_def - (a_def @ c - np.diag(a_def) * c)) / np.diag(a_def)
op_en, g_en = small.scaled(small.epstein)
en_five = energies(g_en, splitting(op_en, g_en, 5))[-1]
assert abs(b_def @ c - en_five) < 1e-7
print(f"LiH, 1.6 A, STO-3G: number of doubles = {len(dets)}")
print("LiH linear series E2, E3, E4 (eV): "
      + ", ".join(f"{x * EV:.6f}" for x in terms_s[:3]))
print("LiH CI-doubles series E2, E3, E4 (eV): "
      + ", ".join(f"{x * EV:.6f}" for x in ci_orders))
print(f"LiH -E2*|c1|^2 (eV): {shift4 * EV:.6f}; |c1|^2 = {norm_c1:.6f}")

# Additivity for two distant hydrogen molecules
pair_data = []
for atoms in ("H 0 0 0; H 0 0 0.74",
              "H 0 0 0; H 0 0 0.74; H 200 0 0; H 200 0 0.74"):
    system = Doubles(run_rhf(atoms, "6-31g"))
    full, source = system.dense(), system.b.ravel()
    lin_e = -source @ np.linalg.solve(full, source)
    ci = np.block([[np.zeros((1, 1)), source[None, :]],
                   [source[:, None], full]])
    pair_data.append((lin_e, np.linalg.eigvalsh(ci)[0]))
(l1, c1), (l2, c2) = pair_data
assert abs(l2 - 2 * l1) < 1e-7
assert c2 - 2 * c1 > 1e-5
print(f"H2, 0.74 A, 6-31G: linear {l1*EV:.6f}, CI doubles {c1*EV:.6f} eV")
print(f"Two H2 200 A apart: linear {l2*EV:.6f}, CI doubles {c2*EV:.6f} eV")


# ---- Worked example ----
def heavy_basis(element, extra=()):
    return (gto.basis.load("6-31g", element)
            + [[0, [0.08, 1.0]], [1, [0.08, 1.0]]]
            + [[0, [x, 1.0]] for x in extra])


def hydroxide(extra=()):
    return run_rhf("O 0 0 0; H 0 0 0.97",
                   {"O": heavy_basis("O", extra), "H": "6-31g"}, -1)


cases = [("HF molecule, 0.92 A",
          run_rhf("F 0 0 0; H 0 0 0.92",
                  {"F": heavy_basis("F"), "H": "6-31g"})),
         ("OH-, 0.97 A", hydroxide()),
         ("OH- + s(0.001)", hydroxide((0.001,)))]
for name, mf in cases:
    system = Doubles(mf, frozen=1)
    op, g = system.scaled(system.delta)
    mu_min, mu_max = edge(op, g.shape, "SA"), edge(op, g.shape, "LA")
    assert mu_min > -1
    radius = max(-mu_min, mu_max)
    theta, half = 1 + (mu_min + mu_max) / 2, (mu_max - mu_min) / 2
    cg = conjugate_gradients(op, g, 200)
    exact = cg[-1]
    assert np.linalg.norm(op(exact) - g) < 1e-10
    limit = -np.vdot(g, exact)
    plain = splitting(op, g, 100)
    scaled = splitting(op, g, 100, theta)
    cheb = chebyshev(op, g, 60, 1 + mu_min, 1 + mu_max)
    size = np.linalg.norm(exact)

    def cheb_t(n):
        return np.cosh(n * np.arccosh(theta / half))

    # additive 1e-9: rounding floor of iterates and reference solution
    for runs, factor in ((plain, lambda n: radius**n),
                         (scaled, lambda n: (half / theta)**n),
                         (cheb, lambda n: 1 / cheb_t(n))):
        for n, y in enumerate(runs, 1):
            assert (np.linalg.norm(y - exact)
                    <= size * factor(n) * (1 + 1e-5) + 1e-9)
    e_plain, e_scaled = energies(g, plain), energies(g, scaled)
    e_cheb, e_cg = energies(g, cheb), energies(g, cg)
    for n, value in enumerate(e_cg, 1):
        assert -1e-11 < value - limit < abs(limit) / cheb_t(n)**2 + 1e-11
    assert np.all(np.diff(e_cg) < 1e-12)
    terms = series_terms(op, g, 61)
    assert abs(terms[0] - mp.MP2(mf, frozen=1).kernel()[0]) < 1e-7
    for n in (1, 2, 3):
        k = np.arange(n)
        hankel = terms[k[:, None] + k] - terms[k[:, None] + k + 1]
        pade = terms[:n] @ np.linalg.solve(hankel, terms[:n])
        assert abs(pade - e_cg[n - 1]) < 1e-8
    op2, g2 = system.scaled(system.epstein)
    en_min, en_max = edge(op2, g2.shape, "SA"), edge(op2, g2.shape, "LA")
    e_en = energies(g2, splitting(op2, g2, 100))
    print(f"[{name}] doubles = {g.size}, "
          f"HOMO energy = {mf.mo_energy[4] * EV:.3f} eV")
    print(f"  Moller-Plesset mu_min, mu_max: {mu_min:.4f}, {mu_max:.4f}")
    print(f"  Epstein-Nesbet mu_min, mu_max: {en_min:.4f}, {en_max:.4f}")
    print(f"  error factor per step: plain {radius:.4f}, scaled "
          f"{half / theta:.4f}, Chebyshev "
          f"{np.exp(-np.arccosh(theta / half)):.4f}")
    print(f"  theta = {theta:.4f}; E2 = {terms[0]*EV:.6f} eV, "
          f"E3 = {terms[1]*EV:.6f} eV")
    print(f"  limit E = {limit * EV:.6f} eV = {limit:.8f} hartree")
    print("  steps to 1e-6 eV: plain MP " + steps_needed(e_plain, limit)
          + ", plain EN " + steps_needed(e_en, limit))
    print("  steps to 1e-6 eV: scaled " + steps_needed(e_scaled, limit)
          + ", Chebyshev " + steps_needed(e_cheb, limit)
          + ", CG " + steps_needed(e_cg, limit))

# the last case is the divergent one: the terms alternate and grow as mu_max
assert mu_max > 1
growth = terms[-1] / terms[-2]
assert abs(growth + mu_max) < 1e-3
assert abs(e_plain[-1] - limit) > 1e3 * abs(limit)
print(f"OH- + s(0.001): late ratio of series terms = {growth:.4f}")
print("OH- + s(0.001), energies in eV: step, plain MP, Chebyshev, CG")
for n in (1, 2, 3, 4, 6, 8, 12, 20):
    if n <= len(e_cg):
        print(f"  {n:2d} {e_plain[n-1]*EV:16.6f} {e_cheb[n-1]*EV:12.6f} "
              f"{e_cg[n-1]*EV:12.6f}")

# Mechanism: two electrons in an ever more diffuse orbital
print("Exponent (bohr^-2), rms radius (A), mu_max, hole-pair limit:")
for exponent in (1e-2, 1e-3, 1e-4, 1e-6):
    system = Doubles(hydroxide((exponent,)), frozen=1)
    op, g = system.scaled(system.delta)
    top = edge(op, g.shape, "LA")
    root = np.sqrt(system.hole_energy)
    hole_limit = np.linalg.eigvalsh(system.hh / np.outer(root, root))[-1]
    print(f"  {exponent:.0e} {np.sqrt(0.75 / exponent) * BOHR:10.2f} "
          f"{top:8.4f} {hole_limit:8.4f}")
# the remaining gap is the slow Coulomb tail of the diffuse orbital
assert abs(top / hole_limit - 1) < 0.05

print("ALL CHECKS PASSED")
```

Running it gives:

```
LiH, 1.6 A, STO-3G: number of doubles = 168
LiH linear series E2, E3, E4 (eV): -0.351138, -0.124395, -0.048152
LiH CI-doubles series E2, E3, E4 (eV): -0.351138, -0.124395, -0.045012
LiH -E2*|c1|^2 (eV): 0.003141; |c1|^2 = 0.008945
H2, 0.74 A, 6-31G: linear -0.686154, CI doubles -0.676169 eV
Two H2 200 A apart: linear -1.372308, CI doubles -1.333559 eV
[HF molecule, 0.92 A] doubles = 5320, HOMO energy = -17.777 eV
  Moller-Plesset mu_min, mu_max: -0.4886, 0.2291
  Epstein-Nesbet mu_min, mu_max: -0.3704, 0.3799
  error factor per step: plain 0.4886, scaled 0.4124, Chebyshev 0.2158
  theta = 0.8702; E2 = -3.691333 eV, E3 = 0.103826 eV
  limit E = -3.680790 eV = -0.13526654 hartree
  steps to 1e-6 eV: plain MP 16, plain EN 16
  steps to 1e-6 eV: scaled 13, Chebyshev 10, CG 5
[OH-, 0.97 A] doubles = 5320, HOMO energy = -2.925 eV
  Moller-Plesset mu_min, mu_max: -0.6049, 0.1815
  Epstein-Nesbet mu_min, mu_max: -0.4468, 0.5492
  error factor per step: plain 0.6049, scaled 0.4988, Chebyshev 0.2672
  theta = 0.7883; E2 = -4.185350 eV, E3 = 0.301579 eV
  limit E = -4.066639 eV = -0.14944623 hartree
  steps to 1e-6 eV: plain MP 20, plain EN 25
  steps to 1e-6 eV: scaled 20, Chebyshev 11, CG 6
[OH- + s(0.001)] doubles = 6468, HOMO energy = -2.925 eV
  Moller-Plesset mu_min, mu_max: -0.6050, 1.8054
  Epstein-Nesbet mu_min, mu_max: -0.4524, 0.5360
  error factor per step: plain 1.8054, scaled 0.7531, Chebyshev 0.4543
  theta = 1.6002; E2 = -4.185392 eV, E3 = 0.301595 eV
  limit E = -4.066673 eV = -0.14944749 hartree
  steps to 1e-6 eV: plain MP not reached, plain EN 24
  steps to 1e-6 eV: scaled 37, Chebyshev 20, CG 7
OH- + s(0.001): late ratio of series terms = -1.8054
OH- + s(0.001), energies in eV: step, plain MP, Chebyshev, CG
   1        -4.185392    -2.615516    -3.904068
   2        -3.883796    -4.856026    -4.056956
   3        -4.026574    -4.665244    -4.065920
   4        -4.041959    -4.122377    -4.066621
   6        -4.061126    -4.032128    -4.066672
   8        -4.065220    -4.076392    -4.066673
  12        -4.066548    -4.066707    -4.066673
  20        -4.065699    -4.066673    -4.066673
Exponent (bohr^-2), rms radius (A), mu_max, hole-pair limit:
  1e-02       4.58   0.7621   3.3272
  1e-03      14.49   1.8054   3.3293
  1e-04      45.83   2.6965   3.3294
  1e-06     458.28   3.2577   3.3294
ALL CHECKS PASSED
```
